Torrey's nutation rates and the memory of the noise

Student: Torrey's decay rates for a driven spin are built from T₁ and T₂ of the undriven spin. Why should the drive leave the relaxation as it was?

Lecturer: That is an assumption, and we can find the line where it enters. As a model of a phosphorus donor in ²⁸Si, take one electron-spin transition, treated as a spin ½. Work in the frame rotating with the drive, in the rotating-wave approximation. Let ω₁ be the Rabi frequency and Δ the Larmor frequency minus the drive frequency, both angular, and put R₁ = 1/T₁ and R₂ = 1/T₂. The polarization m precesses about the vector (ω₁, 0, Δ) and relaxes toward m₀ along the unit vector ẑ:

dm/dt = Am + R₁m₀ẑ.

The Bloch matrix A has the rows (−R₂, −Δ, 0), (Δ, −R₂, −ω₁) and (0, ω₁, −R₁). The constant term fixes the steady state, and the transients go as exp(λt), with λ an eigenvalue of A.

Student: On resonance the x component separates, with λ = −R₂. The other two give (λ + R₁)(λ + R₂) + ω₁² = 0, so

λ = −(R₁ + R₂)/2 ± i√[ω₁² − (R₂ − R₁)²/4].   (1)

Off resonance all three components are coupled.

Lecturer: Then take a strong field, Ω = √(ω₁² + Δ²) ≫ R₁, R₂, pointing along n = (sin θ, 0, cos θ), where sin θ = ω₁/Ω and cos θ = Δ/Ω. Without relaxation the eigenvectors are n, with eigenvalue 0, and e± = (cos θ, ∓i, −sin θ)/√2, with eigenvalues ±iΩ. To first order the decay rates are the diagonal elements of diag(R₂, R₂, R₁) in this orthonormal basis. For the locked component along n and the nutating component across it they are

Γ∥⁰ = R₁ cos²θ + R₂ sin²θ,
Γ⊥⁰ = R₂ − ½(R₂ − R₁) sin²θ.   (2)

Student: None of those steps answers me. The assumption was already inside A.

Lecturer: So let us derive A from a noise model. Shift the Larmor frequency by b·s(t), where s jumps between +1 and −1 at the rate 1/(2τ) in each direction, independently of the spin, with both values equally probable. Its correlation function is exp(−|t|/τ). Take spin-lattice relaxation to have no memory, with rate R₁ along z and R₁/2 across it, and call B the matrix A with R₂ replaced by R₁/2. Define K by Kv = ẑ × v. Each spin then evolves with the matrix B + bsK.

Let m now be the noise average of the polarization, and u the average of s times the polarization. Since s² = 1, and the jumps damp u at the rate 1/τ,

dm/dt = Bm + bKu + R₁m₀ẑ,
du/dt = (B − 1/τ)u + bKm,   (3)

where a scalar added to a matrix multiplies the unit matrix. For a transient exp(λt), eliminating u gives

λm = [B + b²K(λ + 1/τ − B)⁻¹K]m.   (4)

Now replace the inverse by τ. Because K² = −diag(1, 1, 0), the bracket becomes A, with

R₂ = R₁/2 + Rₚ,   Rₚ = b²τ.

Here Rₚ is the pure dephasing rate. That replacement is the assumption.

Student: But if bτ ≪ 1 and R₁τ ≪ 1, the noise is already fast compared with the decay. Isn't that enough?

Lecturer: It is enough for the undriven spin, where K turns each transverse eigenvector into a multiple of itself, so that λ − B contributes no more than relaxation rates. With the drive on,

Kn = (0, sin θ, 0),
Ke₊ = i cos θ e₊ + i(sin θ/√2)n.

Now K connects eigenvectors whose eigenvalues differ by iΩ, and λ − B is of size Ω. The replacement needs a further condition, η = Ωτ ≪ 1.

Student: Then drop that condition.

Lecturer: Keep bτ ≪ 1, R₁τ ≪ 1 and Ω ≫ R₁, R₂, and leave η free. To first order in R₁ and b², the inverse in (4) is evaluated with the unperturbed eigenvalues λⱼ = 0, ±iΩ. Since K is real and antisymmetric, its elements Kₖⱼ in the basis n, e₊, e₋ obey KⱼₖKₖⱼ = −|Kₖⱼ|². The noise therefore shifts each root by

δλⱼ = −b² Σₖ |Kₖⱼ|²/(1/τ + λⱼ − λₖ).   (5)

The squared elements are ½ sin²θ between n and either of e±, cos²θ from each of e± to itself, and zero otherwise. The locked root moves by −Rₚ sin²θ/(1 + η²), and the root iΩ moves by −Rₚ[cos²θ + ½ sin²θ/(1 + iη)]. Add the spin-lattice part, which is (2) with R₂ replaced by R₁/2, and separate real and imaginary parts. The two rates and the shift δΩ of the nutation frequency are

Γ∥ = Γ∥⁰ − Rₚ sin²θ · η²/(1 + η²),
Γ⊥ = Γ⊥⁰ − ½Rₚ sin²θ · η²/(1 + η²),
δΩ = ½Rₚ sin²θ · η/(1 + η²).   (6)

For small η the first correction is an upward frequency shift, ½Rₚη sin²θ. The rates fall at the next order, by Rₚη² sin²θ and by half of that.

Student: The noise is as strong as before. How can it relax the spin less?

Lecturer: Its part across n has to connect modes separated by Ω, so it acts through its spectrum at that frequency. The integral of b² exp(−t/τ) cos Ωt over positive t is Rₚ/(1 + η²), and the Bloch matrix uses the zero-frequency value Rₚ in its place. The part along n modulates the nutation phase and does act at zero frequency, so the term Rₚ cos²θ is unchanged.

Student: Still, the trace of A fixes Γ∥⁰ + 2Γ⊥⁰ = R₁ + 2R₂. You have lowered both rates, so some decay has gone missing.

Lecturer: The system (3) has six roots. Their sum is −4R₁ − 3/τ whatever the drive, so the three fast roots, with real parts near −1/τ, take up the difference. On resonance you can follow this without expanding in b. The y and z components of m and the x component of u form a closed set, with

[(λ + R₁/2)(λ + R₁) + ω₁²](λ + R₁/2 + 1/τ) + b²(λ + R₁) = 0.   (7)

These three roots sum to −2R₁ − 1/τ. Write the fast real root as −R₁/2 − 1/τ + ε. The Rabi oscillation then decays at Γ⊥ = 3R₁/4 + ε/2, so solving (7) for ε checks (6).

Student: How large is all this for the donor?

Lecturer: Assume T₁ = 0.5 s, b/2π = 2 kHz and τ = 500 ns. These are parameters of the model, and the results are the model's rather than measured properties of silicon. They give bτ = 0.00628, Rₚ = 79.0 s⁻¹ and T₂ = 12.5 ms. On resonance, (1) predicts a Rabi decay rate of 40.98 s⁻¹ for each of the following three drives. With the memory kept:

At ω₁/2π = 50 kHz, η = 0.157. The rate is 40.03 s⁻¹ from (6) and 40.03 s⁻¹ from (7), a reduction of 2.32%.

At ω₁/2π = 500 kHz, η = 1.57. The rate is 12.89 s⁻¹ from (6) and 12.89 s⁻¹ from (7), a reduction of 68.6%.

At ω₁/2π = 5000 kHz, η = 15.7. The rate is 1.659 s⁻¹ from (6) and 1.659 s⁻¹ from (7), a reduction of 96.0%.

The reduction reaches one tenth at ω₁/2π = 108 kHz. By (1), the decay time of a Rabi oscillation is shorter than 2T₂ = 25.0 ms, yet at the strongest drive it is 603 ms. For large η the rate tends to 3R₁/4, set by the spin-lattice term that we left without memory.

Student: The square root in (1) shifts the frequency too. Could I mistake one shift for the other?

Lecturer: They have opposite signs. To leading order the square root lowers the frequency by (R₂ − R₁)²/(8ω₁). At the middle drive, after division by 2π, that is 3.85 × 10⁻⁵ Hz downward, against 2.85 Hz upward from (6).

Student: Then I'll keep Torrey's rates and give each drive strength its own R₂.

Lecturer: Matching the locked rate forces you to use R₁/2 + Rₚ/(1 + η²) for R₂. On resonance that reproduces the nutating rate as well. In a tilted field, the nutating rate in (6) exceeds your refitted one by Rₚ cos²θ · η²/(1 + η²). Nutation about a tilted axis samples the noise both at zero frequency and at Ω, and a single R₂ cannot stand for two different values of the spectrum.